\section{Voltage plateaus from hull slopes: response of the Bi--Mg electrode}

\subsection{Cell and conventions}

Working electrode: Bi. Counter electrode: Mg metal. Discharge carries Mg into the working electrode,
\begin{equation}
\mathrm{Bi}+x\,\mathrm{Mg}\to\mathrm{Mg}_x\mathrm{Bi},\qquad 0\le x\le \tfrac32 .
\end{equation}
The end $x=3/2$ is Mg$_3$Bi$_2$ counted per Bi atom. Each Mg crosses the electrolyte as Mg$^{2+}$, so $z=2$ electrons per Mg pass through the outer circuit. The voltage $V$ is the potential of the working electrode minus that of the counter electrode, and $e>0$.

Premises:
\begin{itemize}
\item $T=0$ and $p=0$, so the Gibbs energy equals the energy.
\item Each phase has a fixed composition.
\item Charge passes reversibly, and the allowed phases are in equilibrium.
\item Interface energy and mutual strain of the phases are left out.
\end{itemize}

Let $E(x)$ be the energy per Bi atom and $E_{\mathrm{Mg}}$ the energy per atom of Mg metal. The formation energy is
\begin{equation}
F(x)=E(x)-E(0)-xE_{\mathrm{Mg}},\qquad F(0)=0 .
\label{eq:F}
\end{equation}
When a phase or the Mg source is changed below, the references $E(0)$ and $E_{\mathrm{Mg}}$ keep their base values.

Base model: two phases, Bi and Mg$_3$Bi$_2$. The energy released on full discharge is an assumed $B=-F(3/2)=$ 0.72~eV per Bi. The voltages below are therefore those of the model.

\subsection{From slope to voltage}

Take adjacent hull phases at $x_1<x_2$. Between them the electrode is a mixture. By the lever rule its energy is linear in $x$:
\begin{equation}
F(x)=\frac{(x_2-x)F(x_1)+(x-x_1)F(x_2)}{x_2-x_1}.
\label{eq:lever}
\end{equation}
Inserting $dx$ Mg per Bi passes the charge $ze\,dx$ and delivers the electrical work $zeV\,dx$. Reversibility makes this work equal to $-dF$. Hence
\begin{equation}
V=-\frac{1}{ze}\frac{dF}{dx}=-\frac{F(x_2)-F(x_1)}{ze\,(x_2-x_1)} ,
\label{eq:V}
\end{equation}
or, with \eqref{eq:F},
\begin{equation}
V=-\frac{E(x_2)-E(x_1)-(x_2-x_1)E_{\mathrm{Mg}}}{ze\,(x_2-x_1)} .
\end{equation}
A straight hull segment has one slope, so it gives one plateau. In the base model
\begin{equation}
V_0=\frac{B}{3e},
\label{eq:V0}
\end{equation}
which is 0.240~V. The 3 is the number of electrons per Bi, $z\cdot\frac32$.

The same voltage follows from stability at a held $V$. Forming phase $i$ changes the energy of the electrodes by $F_i$ and gives $zeVx_i$ to the outer circuit. The stable phase minimises the sum
\begin{equation}
\Omega_i=F_i+zeVx_i .
\label{eq:Omega}
\end{equation}
Two phases coexist when their $\Omega_i$ are equal and no other phase has a lower one. The equality is \eqref{eq:V}.

\subsection{Order and mean of the plateaus}

Take three phases at $x_0<x_1<x_2$. Let $d$ be the depth of the middle one below the straight line that joins the outer two. Let $V_a$ belong to the segment $x_0x_1$ and $V_b$ to $x_1x_2$. Then
\begin{equation}
V_a-V_b=\frac{d}{ze}\left(\frac1{x_1-x_0}+\frac1{x_2-x_1}\right).
\label{eq:order}
\end{equation}
On a convex hull $d\ge0$, so $V$ does not increase with $x$. At a true corner $d>0$, and $V$ steps down.

Now weight each plateau by its width in $x$. The energy differences telescope:
\begin{equation}
\bar V=\frac{\sum_k V_k\,(x_k-x_{k-1})}{x_N-x_0}
=-\frac{F(x_N)-F(x_0)}{ze\,(x_N-x_0)} .
\label{eq:mean}
\end{equation}
For a given Mg source and $z$, the mean is fixed by the two end members.

\subsection{Response rules}

Raise the energy of the hull phase at $x_k$ by $u$ per Bi, and let the list of hull phases stay the same. Equation \eqref{eq:V} gives
\begin{equation}
\Delta V_{\mathrm{left}}=-\frac{u}{ze(x_k-x_{k-1})},\qquad
\Delta V_{\mathrm{right}}=+\frac{u}{ze(x_{k+1}-x_k)} .
\label{eq:vertex}
\end{equation}
An end member has one neighbour and therefore one of the two shifts. A narrow segment responds more strongly than a wide one.

Next shift the chemical potential of the Mg source by $s$ per atom. In \eqref{eq:F} this adds $-xs$ to the energy of reaction, so
\begin{equation}
\Delta V=\frac{s}{ze}\quad\text{on every plateau.}
\label{eq:source}
\end{equation}

\subsection{Question}

Start from the base cell. Make one change at a time. Where an energy is changed, the step is an assumed $u=$ 0.06~eV. Predict the sign and size of the voltage response.

\begin{enumerate}
\item[(a)] Discharge stops at $x=3/4$ instead of $3/2$.
\item[(b)] Mg$_3$Bi$_2$ is replaced by a form that lies $u$ per Bi higher.
\item[(c)] Bi is replaced by a form that lies $u$ per atom higher.
\item[(d)] Mg metal is replaced by a large alloy reservoir whose Mg chemical potential lies $u$ lower.
\item[(e)] An assumed phase MgBi, at $x=$ 1, is added, $u$ per Bi below the line from Bi to Mg$_3$Bi$_2$.
\item[(f)] The same phase is added, but $u$ above that line.
\item[(g)] The phase of (e) keeps its depth $u$ but has the assumed composition $x=$ 0.5.
\item[(h)] In the cell of (e), Mg$_3$Bi$_2$ is raised by $u$ per Bi.
\item[(i)] The ion has $z=1$, with $B$ and the end composition $x=3/2$ kept.
\end{enumerate}

In (b), (c) and (h) the original form of the replaced phase is excluded from the equilibrium.

\subsection{Answers}

\paragraph{(a) Earlier stop.}
\emph{Reasoning.} The stop lies inside a two-phase segment. The electrode is then half Bi and half Mg$_3$Bi$_2$, counted by Bi atoms. Half the energy has been released, and half the charge has passed. Their ratio is unchanged, so the voltage response is zero.

\emph{Calculation.} Equation \eqref{eq:lever} gives $F(3/4)=-B/2$. The charge is $2e\cdot\frac34=\frac32e$ per Bi. Thus
\begin{equation}
V=\frac{B/2}{3e/2}=\frac{B}{3e}=V_0 .
\end{equation}
The delivered work drops from 0.72 to 0.360~eV per Bi.

\paragraph{(b) Less stable product.}
\emph{Reasoning.} The reaction releases less energy, so $V$ falls. The loss $u$ is shared by 3 electrons. The fall is $u/(3e)$.

\emph{Calculation.}
\begin{equation}
V=\frac{B-u}{3e}.
\end{equation}
The plateau moves to 0.220~V, a fall of 20~mV. The voltage reaches zero at $u=B$. Beyond that point $V<0$, and separate Bi and Mg metal have the lower energy.

\paragraph{(c) Less stable host.}
\emph{Reasoning.} The reaction now starts higher and ends at the old level. More energy is released, so $V$ rises. The gain is again shared by 3 electrons, so the size equals that in (b).

\emph{Calculation.} Here $F(0)=u$, and
\begin{equation}
V=\frac{B+u}{3e}.
\end{equation}
The plateau moves to 0.260~V, a rise of 20~mV. If host and product are both raised by $u$, the two shifts cancel.

\paragraph{(d) More tightly bound source.}
\emph{Reasoning.} Each Mg must leave a deeper level, so $V$ falls. The cost $u$ arises per Mg and is shared by 2 electrons. The same energy step therefore counts more than in (b), by the factor $3/2$. This factor is the number of Mg atoms per Bi.

\emph{Calculation.} With $s=-u$, full discharge costs an extra $\frac32u$ per Bi:
\begin{equation}
V=\frac{B-\frac32u}{3e}=V_0-\frac{u}{2e}.
\end{equation}
The plateau moves to 0.210~V, a fall of 30~mV.

\paragraph{(e) New phase below the line.}
\emph{Reasoning.} The new phase is a corner of the hull, so the plateau splits. The first step gains $u$, and the second step loses it. The first step has 2 electrons per Bi, the second has 1. The first plateau rises by $u/(2e)$, and the second falls by $u/e$. The end members are untouched, so the mean stays.

\emph{Calculation.} At $x=1$ the old line lies at $-\frac23B$, hence $F(1)=-\frac23B-u$. Equation \eqref{eq:V} gives
\begin{equation}
V_a=\frac{\frac23B+u}{2e}=V_0+\frac{u}{2e},\qquad
V_b=\frac{\frac13B-u}{e}=V_0-\frac{u}{e}.
\label{eq:split}
\end{equation}
The plateaus lie at 0.270~V for $0<x<1$ and 0.180~V for $1<x<3/2$. Their widths are in the ratio $2:1$, so the weighted mean is
\begin{equation}
\bar V=\frac{2V_a+V_b}{3}=V_0 .
\end{equation}
The second plateau reaches zero at $u=B/3$, here 0.240~eV. For a larger $u$, MgBi with $\frac12$ Mg left in the metal has a lower energy than Mg$_3$Bi$_2$. The product then leaves the hull that includes Mg metal.

\paragraph{(f) New phase above the line.}
\emph{Reasoning.} A mixture of Bi and Mg$_3$Bi$_2$ with the same composition has less energy than MgBi. The phase is not on the hull. The equilibrium response is zero, although a phase has been added.

\emph{Calculation.} Use \eqref{eq:Omega}. At $V=V_0$ both hull phases have $\Omega=0$, while MgBi has $\Omega=u>0$. At higher $V$, $\Omega$ of MgBi grows further and $\Omega$ of Bi stays zero. At lower $V$, $\Omega$ of Mg$_3$Bi$_2$ drops faster than that of MgBi, because its $x$ is larger. MgBi is the minimum at no voltage.

Suppose instead that the path is forced through MgBi, so direct coexistence of Bi and Mg$_3$Bi$_2$ is forbidden. Equation \eqref{eq:split} with $u\to-u$ then gives
\begin{equation}
V_a=V_0-\frac{u}{2e},\qquad V_b=V_0+\frac{u}{e}.
\end{equation}
The values are 0.210~V and then 0.300~V. The voltage rises with $x$. By \eqref{eq:order} this means $d<0$, so the forced path is not a convex hull. The mean is still $V_0$, because \eqref{eq:mean} uses the end members and not convexity.

\paragraph{(g) New phase at another composition.}
\emph{Reasoning.} The depth is the same, but the widths are exchanged. The first step now has 1 electron per Bi, the second has 2. The large shift moves to the first plateau: up by $u/e$, then down by $u/(2e)$.

\emph{Calculation.} At $x=1/2$ the old line lies at $-\frac13B$, hence $F(1/2)=-\frac13B-u$ and
\begin{equation}
V_a=\frac{\frac13B+u}{e}=V_0+\frac{u}{e},\qquad
V_b=\frac{\frac23B-u}{2e}=V_0-\frac{u}{2e}.
\end{equation}
The plateaus lie at 0.300 and 0.210~V. The step between them is $3u/(2e)$, as in (e), since \eqref{eq:order} is symmetric in the two widths.

\paragraph{(h) Less stable product behind an intermediate phase.}
\emph{Reasoning.} The first step runs from Bi to MgBi and does not contain Mg$_3$Bi$_2$. Its plateau stays. The second step has 1 electron per Bi and carries the whole loss. It falls by $u/e$, three times the fall in (b). The mean falls by $u/(3e)$, as in (b), because the end members change by the same amount.

\emph{Calculation.}
\begin{equation}
V_b=\frac{\frac13B-2u}{e}.
\end{equation}
One $u$ comes from the depth of MgBi in (e), the other from the raised product. The first plateau stays at 0.270~V. The second moves from 0.180 to 0.120~V. The mean becomes 0.220~V. With the energy of MgBi held at its value in (e), the product can be raised by $B/3-u=$ 0.180~eV before the second plateau reaches zero.

\paragraph{(i) Singly charged ion.}
\emph{Reasoning.} The same energy is carried by half as many electrons. The voltage doubles.

\emph{Calculation.} The charge is $\frac32e$ per Bi:
\begin{equation}
V=\frac{B}{3e/2}=2V_0 ,
\end{equation}
or 0.480~V. If the end composition also changes to $x=3$, the charge returns to $3e$ per Bi. At the same $B$ the voltage is then $V_0$ again. Thus $B$ and the product $zx$ at full discharge set the single plateau.

\subsection{Comparison}

Voltages are in V. A single plateau fills both plateau columns. The row for (f) is the equilibrium path.

\begin{center}
\begin{tabular}{lccc}
Change & First plateau & Last plateau & Mean\\
\hline
Base, (a), (f) & 0.240 & 0.240 & 0.240\\
(b) product up & 0.220 & 0.220 & 0.220\\
(c) host up & 0.260 & 0.260 & 0.260\\
(d) source down & 0.210 & 0.210 & 0.210\\
(e) MgBi below line & 0.270 & 0.180 & 0.240\\
(g) same depth, $x=1/2$ & 0.300 & 0.210 & 0.240\\
(h) MgBi, product up & 0.270 & 0.120 & 0.220\\
(i) $z=1$ & 0.480 & 0.480 & 0.480
\end{tabular}
\end{center}

\subsection{Reading the response backwards}

Take the two-plateau cell of (e) as the new start. Let one energy change while the hull phases stay the same. Rules \eqref{eq:vertex} and \eqref{eq:source} give four patterns:
\begin{equation}
(\Delta V_a,\Delta V_b)=\frac{u}{e}\times
\begin{cases}
(\tfrac12,\,0) & \text{Bi raised},\\
(\tfrac12,\,-1) & \text{MgBi lowered},\\
(0,\,-1) & \text{Mg}_3\text{Bi}_2\text{ raised},\\
(-\tfrac12,\,-\tfrac12) & \text{source lowered}.
\end{cases}
\label{eq:patterns}
\end{equation}
Opposite energy changes reverse both signs. No pattern is a multiple of another, so two readings identify a single change among these four.

Example: the first plateau stays, and the second falls by 0.03~V. The third pattern fits. Mg$_3$Bi$_2$ has risen by $e|\Delta V_b|=$ 0.0300~eV per Bi.

Several simultaneous changes are not identified. Raising Bi and Mg$_3$Bi$_2$ together by $u$ adds the first and third patterns. The sum is the second pattern, that of MgBi lowered by $u$. In both cases MgBi sinks by $u$ relative to the line between the end members, and the plateaus respond to such energy differences.